# Where the Electrons at an AlGaN/GaN Interface Come From: test program

```python
"""Polarization bound charge is not a mobile electron gas.

Result under test: a polarized layer has zero total bound charge and puts no
field outside itself. Electrons at the interface come from a separate source:
    n = (sigma/e) (1 - t_c/t) for t > t_c, otherwise zero,
    t_c = eps (E_D - dE_C) / (e sigma),
when enough filled surface donors exist. A Fermi energy E_F of the gas
replaces E_D - dE_C by E_D - dE_C + E_F.
sigma: bound sheet charge, t: barrier thickness, eps: permittivity,
E_D: donor depth below the barrier conduction edge, dE_C: band offset.
Internal units: eV, nm, sheet densities in 1/nm^2 (1/nm^2 = 1e14/cm^2).
z points from the surface into the wafer.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq, minimize_scalar

# Rough typical parameters of an AlGaN/GaN transistor
SIGMA_UC = 2.0            # uC/cm2
EPS_R = 9.5
DONOR_DEPTH = 1.6         # eV
OFFSET = 0.4              # eV
BARRIER_GAP = 4.0         # eV
THICKNESS = 20.0          # nm
DONORS = 0.30             # 1/nm^2
MASS = 0.20               # electron masses
MOBILITY = 1500.0         # cm2/Vs
TEMPERATURE = 300.0       # K

E = const.e
KB = const.k / E                                   # eV/K
VAC = E / const.epsilon_0 * 1e9                    # e/eps0 in V nm
COUL = VAC / EPS_R                                 # e/eps in V nm
HB2 = const.hbar**2 / const.m_e / E * 1e18         # hbar^2/m_e in eV nm^2
SIGMA = SIGMA_UC * 1e-2 / E * 1e-18                # sigma/e in 1/nm^2
CM2 = 1e14                                         # 1/nm^2 to 1/cm2
MVCM = 10.0                                        # V/nm to MV/cm


def sheet_field(z, positions, charges, coupling):
    """Field in V/nm from infinite charged sheets, by direct superposition."""
    signs = np.sign(np.asarray(z)[:, None] - np.asarray(positions)[None, :])
    return 0.5 * coupling * signs @ np.asarray(charges)


def critical_thickness(depth):
    return (depth - OFFSET) / (COUL * SIGMA)


def ideal_density(t, depth=DONOR_DEPTH):
    return max(0.0, SIGMA * (1 - critical_thickness(depth) / t))


# ---- Microscopic slab: neutral cells, each a pair of displaced sheets ----
cell, n_cells, q = 0.5, 40, 1.0
rng = np.random.default_rng(3)
uniform = np.full(n_cells, SIGMA)
graded = SIGMA * rng.uniform(0.3, 1.7, n_cells)
outside_max = 0.0
for polarization in (uniform, graded):
    shift = polarization * cell / q
    negative = (np.arange(n_cells) + 0.2) * cell
    where = np.concatenate([negative, negative + shift])
    charge = np.concatenate([-q * np.ones(n_cells), q * np.ones(n_cells)])
    outside = sheet_field([-3.0, n_cells * cell + 3.0], where, charge, VAC)
    outside_max = max(outside_max, np.max(np.abs(outside)))
    for j in (5, 20, 33):
        points = (j + (np.arange(5000) + 0.5) / 5000) * cell
        mean_field = sheet_field(points, where, charge, VAC).mean()
        assert abs(mean_field / (-VAC * polarization[j]) - 1) < 5e-3
assert outside_max < 1e-10

# ---- Macroscopic barrier without free charge ----
probe = [-2.0, THICKNESS / 2, THICKNESS + 2.0]
pair = sheet_field(probe, [0.0, THICKNESS], [-SIGMA, SIGMA], COUL)
lone = sheet_field(probe, [THICKNESS], [SIGMA], COUL)
assert abs(pair[0]) < 1e-12 and abs(pair[2]) < 1e-12
assert abs(abs(pair[1]) - SIGMA_UC * 1e-2
           / (EPS_R * const.epsilon_0) * 1e-9) < 1e-9


# ---- Charge transfer from energy minimization ----
def transferred(t, depth, supply):
    """Density that minimizes level energy plus integrated field energy."""
    dz = 0.01
    z = np.arange(-2 + dz / 2, t + 2, dz)

    def energy(n):
        field = sheet_field(z, [0.0, t, t], [n - SIGMA, SIGMA, -n], COUL)
        return n * (depth - OFFSET) + 0.5 * np.sum(field**2) * dz / COUL

    return minimize_scalar(energy, bounds=(0, supply), method="bounded",
                           options={"xatol": 1e-7}).x


t_c = critical_thickness(DONOR_DEPTH)
t_hole = critical_thickness(BARRIER_GAP)
for t in (3.0, t_c - 0.3, t_c + 0.3, 10.0, 20.0, 40.0):
    assert abs(transferred(t, DONOR_DEPTH, DONORS)
               - ideal_density(t)) < 2e-4
for t in (t_hole - 1, t_hole + 1, THICKNESS):
    assert abs(transferred(t, BARRIER_GAP, DONORS)
               - ideal_density(t, BARRIER_GAP)) < 2e-4


# ---- Self-consistent Schroedinger-Poisson stack with surface donors ----
def solve_stack(t, donors=DONORS, temp=TEMPERATURE, mass=MASS, h=0.125):
    k = round(t / h)
    size = k + round(25 / h)
    kt = KB * temp
    hop = HB2 / (2 * mass * h**2)
    dos = mass / (np.pi * HB2)
    edge = np.arange(1, size)
    pol = SIGMA * np.where(edge < k, 1.0, np.where(edge == k, 0.5, 0.0))
    depth = (np.arange(size) + 0.5) * h - t
    shape = np.where(depth > 0, np.exp(-np.abs(depth) / 3), 0.0)
    shape /= shape.sum() * h
    out = {}

    def mismatch(n):
        nonlocal shape
        for _ in range(600):
            inside = np.cumsum(shape) * h
            slope = COUL * (n * (1 - inside[:-1]) - pol)
            u = np.concatenate([[0.0], np.cumsum(slope) * h])
            u -= u[k] - 0.5 * h * COUL * n * (1 - inside[k - 1])
            u[:k] += OFFSET
            level, psi = eigh_tridiagonal(
                2 * hop + u, -hop * np.ones(size - 1),
                select="i", select_range=(0, 7))

            def filling(mu):
                return dos * kt * np.logaddexp(0, (mu - level) / kt)

            mu = brentq(lambda x: filling(x).sum() - n,
                        level[0] - 2, level[0] + 2)
            new = psi**2 @ filling(mu) / (n * h)
            change = np.abs(new - shape).sum() * h
            shape = shape + 0.25 * (new - shape)
            if change < 3e-5:
                break
        else:
            raise AssertionError("charge density did not converge")
        surface = u[0] - 0.5 * h * COUL * (n - SIGMA)
        donor = surface - DONOR_DEPTH
        out.update(n=n, fermi=mu, donor=donor, ground=level[0],
                   tail=shape[:k].sum() * h, mean=(shape * depth).sum() * h,
                   barrier=u[:k].copy(), h=h)
        return mu - donor - kt * np.log((donors / n - 1) / 2)

    top = min(max(ideal_density(t), 0.005), 0.999 * donors)
    if mismatch(top) < 0:
        out["exhausted"] = True
        return out
    root = brentq(mismatch, 1e-6, top, xtol=1e-7, rtol=1e-6)
    mismatch(root)
    out["exhausted"] = False
    return out


main = solve_stack(THICKNESS)
coarse = solve_stack(THICKNESS, h=0.25)
thin = solve_stack(4.0)
mid = solve_stack(10.0)
thick = solve_stack(30.0)
hot = solve_stack(THICKNESS, temp=500.0)
heavy = solve_stack(THICKNESS, mass=1.1 * MASS)
few = solve_stack(THICKNESS, donors=0.04)

assert abs(coarse["n"] / main["n"] - 1) < 0.01
assert thin["n"] < 1e-3                    # thermal remainder, its size depends on the GaN depth (25 nm here)
assert few["exhausted"] and few["donor"] > few["fermi"]
assert not main["exhausted"]
for t, result in ((THICKNESS, main), (30.0, thick)):
    corrected = SIGMA - (DONOR_DEPTH - OFFSET + result["fermi"]) / (COUL * t)
    # tolerance covers donor statistics and the tail inside the barrier
    assert abs(corrected / result["n"] - 1) < 0.015
corrected_main = SIGMA - (DONOR_DEPTH - OFFSET + main["fermi"]) / (
    COUL * THICKNESS)
errors = [ideal_density(t) / r["n"] - 1
          for t, r in ((10.0, mid), (THICKNESS, main), (30.0, thick))]
assert errors[0] > errors[1] > errors[2] > 0

# ---- Sizes of neglected effects ----
n_main = main["n"]
k_fermi = np.sqrt(2 * np.pi * n_main)
exchange = 2 / np.pi * k_fermi * COUL / (4 * np.pi)      # strict 2D limit
exchange_n = exchange / (COUL * THICKNESS)
doping = 1e17                                            # cm^-3, rough
doping_n = doping * 1e-21 * THICKNESS / 2
e33, c33 = 1.0, 400e9                                    # C/m2, Pa, rough
stiffening = e33**2 / (c33 * EPS_R * const.epsilon_0)
stiffening_n = stiffening * SIGMA * t_c / THICKNESS
breakdown = 3.0                                          # MV/cm, rough
above = np.maximum(main["barrier"] - main["fermi"], 0)
wkb = 2 * np.sum(np.sqrt(2 * MASS * above / HB2)) * main["h"]
attempt = 1e13                                           # 1/s, rough


def emission_time(temp):
    return np.exp(DONOR_DEPTH / (KB * temp)) / attempt


freeze = DONOR_DEPTH / (KB * np.log(1000 * attempt))
a_lat, c_lat = 0.32, 0.52                                # nm, rough GaN
electron_density = 8 / (np.sqrt(3) / 4 * a_lat**2 * c_lat)
rigid_shift = SIGMA / electron_density * 1000            # pm
field_after = COUL * (SIGMA - ideal_density(THICKNESS)) * MVCM
resistance = 1 / (E * n_main * CM2 * MOBILITY)


def show(label, value, unit, form=".3g"):
    print(f"{label}: {value:{form}} {unit}".rstrip())


show("Bound sheet charge sigma", SIGMA_UC, "uC/cm2")
show("sigma/e", SIGMA * CM2, "cm^-2", ".3e")
show("Relative permittivity", EPS_R, "")
show("Donor depth E_D", DONOR_DEPTH, "eV")
show("Conduction band offset", OFFSET, "eV")
show("Barrier gap", BARRIER_GAP, "eV")
show("Barrier thickness", THICKNESS, "nm")
show("Surface donor density", DONORS * CM2, "cm^-2", ".2e")
show("Electron mass", MASS, "m_e")
show("Temperature", TEMPERATURE, "K")
show("GaN cell a (rough)", a_lat, "nm")
show("GaN cell c (rough)", c_lat, "nm")
show("Valence-electron shift equivalent to sigma", rigid_shift, "pm")
show("Barrier field, no free charge", abs(pair[1]) * MVCM, "MV/cm")
show("GaN field, no free charge", abs(pair[2]) * MVCM, "MV/cm", ".3f")
show("GaN field if +sigma stood alone", lone[2] * MVCM, "MV/cm")
show("Barrier drop, no free charge", abs(pair[1]) * THICKNESS, "eV")
show("Critical thickness, donors", t_c, "nm")
show("Critical thickness, valence band", t_hole, "nm")
show("Ideal n, donors, 20 nm", ideal_density(20.0) * CM2, "cm^-2", ".3e")
show("Minimized-energy n, 20 nm",
     transferred(20.0, DONOR_DEPTH, DONORS) * CM2, "cm^-2", ".3e")
show("Ideal n, valence band only, 20 nm",
     ideal_density(20.0, BARRIER_GAP) * CM2, "cm^-2", ".3e")
show("Ideal barrier field after transfer", field_after, "MV/cm")
for t, r in ((4, thin), (10, mid), (20, main), (30, thick)):
    print(f"t = {t} nm: ideal n {ideal_density(t)*CM2:.3e}, "
          f"self-consistent n {r['n']*CM2:.3e} cm^-2")
show("Ideal formula excess at 20 nm", 100 * errors[1], "%")
show("E_F above GaN edge, 20 nm", main["fermi"], "eV")
show("Lowest subband above GaN edge", main["ground"], "eV")
show("n from formula with E_F", corrected_main * CM2, "cm^-2", ".3e")
show("Mean electron depth in GaN", main["mean"], "nm")
show("Electron fraction inside barrier", 100 * main["tail"], "%")
show("Few donors: supply", 0.04 * CM2, "cm^-2", ".2e")
show("Few donors: level above E_F", few["donor"] - few["fermi"], "eV")
show("Mobility (rough)", MOBILITY, "cm2/Vs", ".0f")
show("Sheet resistance", resistance, "ohm per square")
show("n change, 300 to 500 K", 100 * (hot["n"] / n_main - 1), "%", ".2f")
show("n change, mass +10%", 100 * (heavy["n"] / n_main - 1), "%", ".2f")
show("Exchange, upper size of n rise", 100 * exchange_n / n_main, "%", ".2f")
show("Barrier doping (rough)", doping, "cm^-3", ".1e")
show("n rise from barrier doping", 100 * doping_n / n_main, "%", ".2f")
show("n fall from electromechanics", 100 * stiffening_n / n_main, "%", ".2f")
show("Breakdown field (rough)", breakdown, "MV/cm")
show("Field/breakdown before transfer", abs(pair[1]) * MVCM / breakdown, "")
show("Ideal barrier field/breakdown after transfer", field_after / breakdown, "")
show("log10 tunnelling probability at E_F, parabolic band", -wkb / np.log(10), "", ".1f")
show("Attempt rate (rough)", attempt, "1/s", ".0e")
show("Emission time over full E_D, no tunnelling, 300 K", emission_time(300), "s", ".1e")
show("Emission time over full E_D, no tunnelling, 1300 K", emission_time(1300), "s", ".1e")
show("Temperature for 1000 s emission over full E_D, no tunnelling", freeze, "K", ".0f")
print("all tests passed")
```

Output:

```
Bound sheet charge sigma: 2 uC/cm2
sigma/e: 1.248e+13 cm^-2
Relative permittivity: 9.5
Donor depth E_D: 1.6 eV
Conduction band offset: 0.4 eV
Barrier gap: 4 eV
Barrier thickness: 20 nm
Surface donor density: 3.00e+13 cm^-2
Electron mass: 0.2 m_e
Temperature: 300 K
GaN cell a (rough): 0.32 nm
GaN cell c (rough): 0.52 nm
Valence-electron shift equivalent to sigma: 0.36 pm
Barrier field, no free charge: 2.38 MV/cm
GaN field, no free charge: 0.000 MV/cm
GaN field if +sigma stood alone: 1.19 MV/cm
Barrier drop, no free charge: 4.76 eV
Critical thickness, donors: 5.05 nm
Critical thickness, valence band: 15.1 nm
Ideal n, donors, 20 nm: 9.333e+12 cm^-2
Minimized-energy n, 20 nm: 9.333e+12 cm^-2
Ideal n, valence band only, 20 nm: 3.033e+12 cm^-2
Ideal barrier field after transfer: 0.6 MV/cm
t = 4 nm: ideal n 0.000e+00, self-consistent n 5.346e+10 cm^-2
t = 10 nm: ideal n 6.183e+12, self-consistent n 5.124e+12 cm^-2
t = 20 nm: ideal n 9.333e+12, self-consistent n 8.539e+12 cm^-2
t = 30 nm: ideal n 1.038e+13, self-consistent n 9.802e+12 cm^-2
Ideal formula excess at 20 nm: 9.3 %
E_F above GaN edge, 20 nm: 0.314 eV
Lowest subband above GaN edge: 0.228 eV
n from formula with E_F: 8.510e+12 cm^-2
Mean electron depth in GaN: 2.32 nm
Electron fraction inside barrier: 7.21 %
Few donors: supply: 4.00e+12 cm^-2
Few donors: level above E_F: 1.84 eV
Mobility (rough): 1500 cm2/Vs
Sheet resistance: 487 ohm per square
n change, 300 to 500 K: 0.43 %
n change, mass +10%: 0.37 %
Exchange, upper size of n rise: 2.17 %
Barrier doping (rough): 1.0e+17 cm^-3
n rise from barrier doping: 1.17 %
n fall from electromechanics: 1.10 %
Breakdown field (rough): 3 MV/cm
Field/breakdown before transfer: 0.793
Ideal barrier field/breakdown after transfer: 0.2
log10 tunnelling probability at E_F, parabolic band: -35.0
Attempt rate (rough): 1e+13 1/s
Emission time over full E_D, no tunnelling, 300 K: 7.6e+13 s
Emission time over full E_D, no tunnelling, 1300 K: 1.6e-07 s
Temperature for 1000 s emission over full E_D, no tunnelling: 504 K
all tests passed
```
